\section*{Superradiant mode and polariton gap of Bragg-spaced quantum wells}

\subsection*{Statement}

Light of frequency $\omega$ falls normally on $N$ identical quantum wells with centre-to-centre spacing $d$. The barrier index $n$ also holds outside the stack. Fields vary as $e^{-i\omega t}$. Each exciton has frequency $\omega_0$ and amplitude decay rates $\Gamma_0$ (radiative) and $\Gamma$ (non-radiative). The Bragg spacing is
\begin{equation}
d=\frac{\pi c}{n\omega_0}. \label{bragg}
\end{equation}

\textbf{Superradiant mode.} If wells and barriers have equal index and the phase per period is held at $\pi$, the stack reflects as one oscillator,
\begin{equation}
r_N=\frac{iN\Gamma_0}{\omega_0-\omega-i(\Gamma+N\Gamma_0)}, \label{rn}
\end{equation}
and the other $N-1$ modes are dark.

\textbf{Polariton gap.} Let the wells have thickness $a$ and index $n_w>n$, and define
\begin{equation}
\eta=\frac{\omega_0a(n_w^2-n^2)}{2nc},\qquad \beta=\frac{\eta\omega_0}{\pi},\qquad \Delta=\sqrt{\frac{2\Gamma_0\omega_0}{\pi}}. \label{defs}
\end{equation}
For $\Gamma=0$ and $N\to\infty$ the stop band has the edges
\begin{equation}
\omega_\pm=\omega_0-\beta\pm\sqrt{\beta^2+\Delta^2}, \label{gap}
\end{equation}
which become $\omega_0\pm\Delta$ for equal indices.

\textbf{Premises.} A well acts as a thin sheet, $\eta$ and $\Gamma_0$ are constant near $\omega_0$, and $|\omega-\omega_0|\ll\omega_0$.

\subsection*{Wrong attempt: quarter-wave spacing}

\emph{This derivation is wrong.} A dielectric mirror returns its partial waves in step at the design frequency. Its period is taken to be a quarter wave, and the wells are spaced likewise:
\begin{equation}
d=\frac{\pi c}{2n\omega_0}\qquad\text{(wrong)}. \label{slip}
\end{equation}
With $\delta=\omega-\omega_0$, the phase per period then departs from its in-step value by $x=nd\delta/c=\pi\delta/(2\omega_0)$. The edge condition $x/2+\eta-\Gamma_0/\delta=0$, proved below for in-step wells, yields
\begin{equation}
\delta_\pm=-2\beta\pm\sqrt{4\beta^2+2\Delta^2}\qquad\text{(wrong)}. \label{wronggap}
\end{equation}

\subsection*{Symptom}

At the spacing \eqref{slip} the round trip between neighbouring wells has the phase $2n\omega_0d/c=\pi$. To first order in the reflection $r_1$ of one well, two wells return $r_1(1+e^{i\pi})=0$, whereas wells in step return $2r_1$.

\subsection*{Faulty line}

The fault is \eqref{slip}. In a quarter-wave mirror each of the two layers carries the phase $\pi/2$, so the period carries $\pi$. A well recurs once per period, and the spacing must therefore be the half wave \eqref{bragg}.

\subsection*{Mended derivation}

\textbf{One period.} With $q=n\omega/c$, the field obeys
\begin{equation}
E''+q^2E=-2qs\sum_j\delta_{\mathrm D}(z-jd)\,E,\qquad s=\frac{\Gamma_0}{\omega_0-\omega-i\Gamma}+\eta, \label{wave}
\end{equation}
where $\delta_{\mathrm D}$ is the Dirac function. Continuity of $E$ and the jump of $E'$ give the transfer matrix for the forward and backward amplitudes across a sheet and the following barrier:
\begin{equation}
M=\begin{pmatrix}e^{iqd}&0\\0&e^{-iqd}\end{pmatrix}(1+sK),\qquad K=\begin{pmatrix}i&i\\-i&-i\end{pmatrix}. \label{transfer}
\end{equation}
With no wave incident from the far side, $r_N=-(M^N)_{21}/(M^N)_{22}$.

\textbf{Superradiant mode.} At $qd=\pi$ the first factor is $-1$. Since $K^2=0$, $M^N=(-1)^N(1+NsK)$, and
\begin{equation}
r_N=\frac{iNs}{1-iNs}. \label{general}
\end{equation}
For $\eta=0$ this is \eqref{rn}. For $\eta\neq0$ its pole lies at
\begin{equation}
\omega=\omega_0-i\Gamma+\frac{N\Gamma_0(N\eta-i)}{1+N^2\eta^2}, \label{pole}
\end{equation}
so index contrast shifts the bright mode upwards and lowers its radiative decay rate.

\textbf{Dark modes.} Let $p_k$ be the exciton part of the source at well $k$. Without incident light,
\begin{equation}
E_j=i\sum_k(-1)^{j-k}(p_k+\eta E_k),\qquad (\omega_0-\omega-i\Gamma)p_j=\Gamma_0E_j. \label{modes}
\end{equation}
Each of the $N-1$ independent patterns with $\sum_k(-1)^kp_k=0$ admits $E_j=0$ at every well. Its frequency is $\omega_0-i\Gamma$, without radiative decay.

\textbf{Gap.} Now let the phase vary with frequency and set $\Gamma=0$. Since $\det M=1$, a Bloch wave with wave number $k$ satisfies
\begin{equation}
\cos kd=\tfrac12\operatorname{tr}M=\cos qd-s\sin qd. \label{bloch}
\end{equation}
The spacing \eqref{bragg} gives $qd=\pi+x$ with $x=\pi\delta/\omega_0$, hence
\begin{equation}
1+\cos kd=\sin x\left(\tan\frac x2+\eta-\frac{\Gamma_0}{\delta}\right). \label{edge}
\end{equation}
The gap is the range where this is negative. For small $x$, the bracket vanishes at $x/2+\eta-\Gamma_0/\delta=0$, and the gap condition becomes
\begin{equation}
\delta^2+2\beta\delta-\Delta^2<0, \label{quadratic}
\end{equation}
whose roots are the edges \eqref{gap}.

\textbf{Saturation.} In the gap one eigenvalue of $M$ exceeds 1 in modulus, so the elements of $M^N$ grow without bound. Because $|(M^N)_{22}|^2-|(M^N)_{21}|^2=1$, $|r_N|$ tends to 1 throughout a band whose width no longer depends on $N$. For equal indices the linear law $N\Gamma_0$ reaches $\Delta$ at
\begin{equation}
N_*=\sqrt{\frac{2\omega_0}{\pi\Gamma_0}}. \label{cross}
\end{equation}
There a detuning $\Delta$ changes the phase across the stack by $N_*\pi\Delta/\omega_0=2$, and the premise of a held phase fails. The crossover is thus of order $\sqrt{\omega_0/\Gamma_0}$.

\subsection*{Size of the error}

Consider a model GaAs/AlGaAs stack of 60 periods with $\Gamma=0$. The assumed parameters are $\hbar\omega_0=$ 1.55 eV, $\hbar\Gamma_0=$ 0.03 meV, $n_w=$ 3.6, $n=$ 3.5 and $a=$ 10 nm. They give $\eta=$ 0.00797, $\hbar\beta=$ 3.93 meV and $\hbar\Delta=$ 5.44 meV.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity & Half wave (correct) & Quarter wave (wrong)\\
\hline
Spacing (nm) & 114 & 57.1\\
Derived gap width (meV) & 13.4 & 22.0\\
\hline
\end{tabular}
\end{center}

The wrong derivation overstates the gap width by a factor of 1.64. At the centre of its claimed gap, $\delta=-2\beta$, equation \eqref{bloch} with the quarter-wave spacing gives $\cos kd=$ -0.0038. Its modulus is below 1, so a wave travels where the attempt predicts a gap.

A stack built with the wrong spacing has a different gap near $\omega_0$. Holding $qd=\pi/2$ in \eqref{bloch} gives $\cos kd=-s$. For $0<\eta<1$ the gap is
\begin{equation}
-\frac{\Gamma_0}{1-\eta}<\delta<\frac{\Gamma_0}{1+\eta}, \label{quarter}
\end{equation}
with a width of 0.0600 meV in the model.

For $\Gamma=0$ the Cayley--Hamilton theorem gives $(M^N)_{21}=M_{21}\sin(Nkd)/\sin(kd)$. With $|M_{21}|=|s|$ and $|(M^N)_{22}|^2-|(M^N)_{21}|^2=1$, the reflectance is
\begin{equation}
|r_N|^2=\frac{s^2|U|^2}{1+s^2|U|^2},\qquad U=\frac{\sin Nkd}{\sin kd}. \label{reflectance}
\end{equation}
Where $\cos kd<-1$, $kd=\pi+i\kappa$ with $\cosh\kappa=-\cos kd$, and $|U|=\sinh N\kappa/\sinh\kappa$.

At 1 meV below the exciton energy, \eqref{reflectance} with $N=$ 60 gives a reflectance of 86.1\% for the half-wave spacing and 0.092\% for the quarter-wave spacing.

For equal indices $N_*=$ 181, so this stack lies below the crossover. Its bright mode would then have $N\hbar\Gamma_0=$ 1.80 meV; with the assumed contrast, \eqref{pole} gives a radiative decay rate of 1.47 meV in energy units.